# How a 0.05 eV Activation-Energy Error Changes an Extrapolated Oxide Lifetime: test program

```python
# Result under test: if the lifetime measured at T_stress is held fixed, an
# error dE in the Arrhenius activation energy E multiplies the lifetime
# predicted at T_use by exp(dE*L), with L = 1/(k T_use) - 1/(k T_stress).
# For 250 C -> 55 C and dE = 0.05 eV the factor is about 1.9 up or down.
# Symbols: k Boltzmann constant (eV/K), x = 1/(kT) (1/eV), nu rate prefactor
# (1/h), p fraction of converted defects, failure when p reaches a threshold.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import norm, weibull_min

k = const.k / const.e
HOURS_PER_YEAR = const.Julian_year / const.hour


def inverse_energy(T):
    return 1.0 / (k * T)


def first_passage(rate, threshold=0.1):
    """Time at which dp/dt = rate*(1-p), p(0)=0, reaches the threshold."""
    def reached(t, p):
        return p[0] - threshold
    reached.terminal = True
    sol = solve_ivp(lambda t, p: rate * (1.0 - p), (0.0, 1e12), [0.0],
                    method="DOP853", events=reached, rtol=1e-10, atol=1e-12)
    return sol.t_events[0][0]


# Example inputs (round values, assumed for illustration)
T_stress = const.convert_temperature(250.0, "Celsius", "Kelvin")
T_use = const.convert_temperature(55.0, "Celsius", "Kelvin")
E, dE = 0.70, 0.05
t_stress = 20.0
target_years = 10.0
x_s, x_u = inverse_energy(T_stress), inverse_energy(T_use)

# Closed formulas
L = (T_stress - T_use) / (k * T_stress * T_use)
factor = np.exp(dE * L)
acceleration = np.exp(E * L)
life = t_stress * acceleration / HOURS_PER_YEAR
life_low, life_high = life / factor, life * factor

# Lever arm against quadrature of the local temperature sensitivity
L_quad = quad(lambda T: 1.0 / (k * T**2), T_use, T_stress)[0]
assert abs(L_quad / L - 1) < 1e-9


# Lifetimes from the damage equation, prefactor re-fitted for every energy
def fitted_prefactor(energy, threshold):
    def mismatch(log_nu):
        rate = np.exp(log_nu - energy * x_s)
        return np.log(first_passage(rate, threshold) / t_stress)
    return np.exp(brentq(mismatch, 5.0, 18.0, xtol=1e-10))


def simulated_use_life(energy, threshold):
    nu = fitted_prefactor(energy, threshold)
    return first_passage(nu * np.exp(-energy * x_u), threshold)


for threshold in (0.1, 0.5):
    low, mid, high = [simulated_use_life(en, threshold)
                      for en in (E - dE, E, E + dE)]
    assert abs(mid / t_stress / acceleration - 1) < 1e-5
    assert abs(high / mid / factor - 1) < 1e-5
    assert abs(mid / low / factor - 1) < 1e-5
assert 1.85 < factor < 1.95

# Another activation energy must give the same uncertainty factor
other = simulated_use_life(0.95, 0.1) / simulated_use_life(0.90, 0.1)
assert abs(other / factor - 1) < 1e-5

# Wrong procedure: prefactor held fixed instead of the stress lifetime
nu0 = fitted_prefactor(E, 0.1)
base_life = first_passage(nu0 * np.exp(-E * x_u))
fixed_nu_factor = np.exp(dE * x_u)
sim = first_passage(nu0 * np.exp(-(E + dE) * x_u)) / base_life
assert abs(sim / fixed_nu_factor - 1) < 1e-5

# Energy precision needed for a tolerated factor
tolerated = 1.2
dE_needed = np.log(tolerated) / L
dE_root = brentq(lambda d: np.exp((E + d) * x_u - (E + d) * x_s)
                 / acceleration - tolerated, 0.0, 0.1)
assert abs(dE_root / dE_needed - 1) < 1e-7

# dE read as a standard deviation: statistics of the predicted life
s = dE * L
mean_ratio = np.exp(s**2 / 2)
p_miss = norm.cdf(np.log(target_years / life) / s)


def predicted_years(energy):
    return t_stress * np.exp(energy * (x_u - x_s)) / HOURS_PER_YEAR


def energy_density(energy):
    return norm.pdf(energy, E, dE)


mean_quad = quad(lambda en: predicted_years(en) * energy_density(en),
                 E - 9 * dE, E + 9 * dE, epsabs=1e-10, limit=200)[0]
assert abs(mean_quad / life / mean_ratio - 1) < 1e-6
E_critical = brentq(lambda en: predicted_years(en) - target_years, 0.3, 1.1)
miss_quad = quad(energy_density, E - 9 * dE, E_critical)[0]
assert abs(miss_quad - p_miss) < 1e-7
inside = quad(energy_density,
              brentq(lambda en: predicted_years(en) - life_low, 0.3, 1.1),
              brentq(lambda en: predicted_years(en) - life_high, 0.3, 1.1))[0]
assert abs(inside - 0.6827) < 1e-3

# Pivot of a fitted line: formula against simulated least-squares fits
fit_C = np.array([200.0, 225.0, 250.0])
x_fit = inverse_energy(const.convert_temperature(fit_C, "Celsius", "Kelvin"))
x_mean = x_fit.mean()
point_noise = dE * np.sqrt(np.sum((x_fit - x_mean)**2))
fit_s = np.sqrt(point_noise**2 / len(x_fit) + ((x_u - x_mean) * dE)**2)
rng = np.random.default_rng(7)
noise = rng.normal(0.0, point_noise, (len(x_fit), 200000))
slope, level = np.polyfit(x_fit - x_mean, noise, 1)
assert abs(slope.std() / dE - 1) < 0.01       # sampling error about 0.2 %
assert abs((level + slope * (x_u - x_mean)).std() / fit_s - 1) < 0.01
fit_factor = np.exp(fit_s)

# Neglected effects, as divisors of the predicted life; the two temperature
# errors are taken at fixed E
hot_use = np.exp(E * (x_u - inverse_energy(T_use + 5.0)))
cool_stress = np.exp(E * (inverse_energy(T_stress - 2.0) - x_s))


# Rate prefactor proportional to T: ln t = E x - ln T
def log_life_T(x):
    return E * x - np.log(1.0 / (k * x))


h = 1e-3
apparent_T = (log_life_T(x_s + h) - log_life_T(x_s - h)) / (2 * h)
assert abs(apparent_T - (E + k * T_stress)) < 1e-7
true_log_gain = log_life_T(x_u) - log_life_T(x_s)
prefactor_residual = np.exp(apparent_T * L - true_log_gain)
assert prefactor_residual > 1

# Higher field in use: barrier lowered by dipole * field difference
dipole_eA, dfield_MVcm = 7.0, 0.1
barrier_drop = dipole_eA * const.angstrom * dfield_MVcm * 1e8   # eV
field_factor = np.exp(barrier_drop * x_u)
sim = base_life / first_passage(nu0 * np.exp(-(E - barrier_drop) * x_u))
assert abs(sim / field_factor - 1) < 1e-5

# Parallel low-energy mechanism with a small share of the rate at stress;
# the rates add because both mechanisms convert the same defects
E2, share = 0.30, 0.01
parallel_factor = (1 - share) + share * np.exp((E - E2) * L)
total_stress_rate = nu0 * np.exp(-E * x_s)


def total_rate(x):
    return total_stress_rate * ((1 - share) * np.exp(-E * (x - x_s))
                                + share * np.exp(-E2 * (x - x_s)))


assert abs(first_passage(total_rate(x_s)) / t_stress - 1) < 1e-5
sim = base_life / first_passage(total_rate(x_u))
assert abs(sim / parallel_factor - 1) < 1e-5
apparent_2 = -np.log(total_rate(x_s + h) / total_rate(x_s - h)) / (2 * h)
assert abs(apparent_2 - ((1 - share) * E + share * E2)) < 1e-6
assert E - apparent_2 < dE / 5 and parallel_factor > factor

# Early failures: Weibull slope beta, from 63.2 % to 0.1 % failed
beta, early = 2.0, 0.001
early_factor = (-np.log(1 - early))**(-1 / beta)
weibull_ratio = weibull_min.ppf(1 - np.exp(-1), beta) \
    / weibull_min.ppf(early, beta)
assert abs(weibull_ratio / early_factor - 1) < 1e-9

print(f"Boltzmann constant: {k:.4e} eV/K")
print(f"stress temperature: {T_stress:.2f} K")
print(f"use temperature: {T_use:.2f} K")
print(f"1/kT at stress: {x_s:.3f} 1/eV")
print(f"1/kT at use: {x_u:.3f} 1/eV")
print(f"lever arm L: {L:.3f} 1/eV")
print(f"activation energy E: {E:.2f} eV")
print(f"energy uncertainty dE: {dE:.2f} eV")
print(f"exponent dE*L: {s:.4f}")
print(f"uncertainty factor: {factor:.3f}")
print(f"its reciprocal: {1/factor:.3f}")
print(f"linear estimate 1 + dE*L: {1+s:.3f}")
print(f"linear estimate 1 - dE*L: {1-s:.3f}")
print(f"lifetime at stress (63.2 % failed): {t_stress:.1f} h")
print(f"exponent E*L: {E*L:.3f}")
print(f"acceleration factor: {acceleration:.0f}")
print(f"predicted life at use: {life*HOURS_PER_YEAR:.3e} h")
print(f"hours per year: {HOURS_PER_YEAR:.0f} h")
print(f"predicted life at use: {life:.1f} years")
print(f"life for E - dE: {life_low:.1f} years")
print(f"life for E + dE: {life_high:.1f} years")
print(f"factor if prefactor is held fixed: {fixed_nu_factor:.2f}")
print(f"tolerated factor: {tolerated:.1f}")
print(f"energy precision needed for it: {dE_needed:.4f} eV")
print(f"probability inside the band: {100*inside:.1f} %")
print(f"two-sigma factor: {factor**2:.2f}")
print(f"life at two sigma below: {life/factor**2:.1f} years")
print(f"mean life / median life: {mean_ratio:.3f}")
print(f"target life: {target_years:.0f} years")
print(f"energy at which target is just met: {E_critical:.3f} eV")
print(f"chance of missing target: {100*p_miss:.1f} %")
print("fit temperatures:", ", ".join(f"{c:.0f}" for c in fit_C), "C")
print(f"centroid of 1/kT in fit: {x_mean:.3f} 1/eV")
print(f"lever arm from centroid: {x_u-x_mean:.3f} 1/eV")
print(f"error of ln t per fit point: {point_noise:.4f}")
print(f"error of ln t at use from fit: {fit_s:.4f}")
print(f"uncertainty factor from fit: {fit_factor:.3f}")
print("Neglected effects, life divided by:")
print(f"  use 5 K hotter: {hot_use:.2f}")
print(f"  true stress 2 K cooler: {cool_stress:.3f}")
print(f"  apparent E, rate prefactor ~ T: {apparent_T:.4f} eV")
print(f"  rate prefactor ~ T, residual: {prefactor_residual:.3f}")
print(f"  effective dipole: {dipole_eA:.1f} e*angstrom")
print(f"  field excess in use: {dfield_MVcm:.1f} MV/cm")
print(f"  barrier drop from field: {barrier_drop:.4f} eV")
print(f"  field excess: {field_factor:.2f}")
print(f"  parallel mechanism energy: {E2:.2f} eV")
print(f"  its share of rate at stress: {100*share:.1f} %")
print(f"  apparent E with it at stress: {apparent_2:.4f} eV")
print(f"  parallel mechanism: {parallel_factor:.2f}")
print(f"  Weibull slope: {beta:.1f}")
print(f"  early failed fraction: {100*early:.1f} %")
print(f"  63.2 % to early fraction: {early_factor:.1f}")
print("checks complete")
```

It prints:

```
Boltzmann constant: 8.6173e-05 eV/K
stress temperature: 523.15 K
use temperature: 328.15 K
1/kT at stress: 22.182 1/eV
1/kT at use: 35.363 1/eV
lever arm L: 13.181 1/eV
activation energy E: 0.70 eV
energy uncertainty dE: 0.05 eV
exponent dE*L: 0.6591
uncertainty factor: 1.933
its reciprocal: 0.517
linear estimate 1 + dE*L: 1.659
linear estimate 1 - dE*L: 0.341
lifetime at stress (63.2 % failed): 20.0 h
exponent E*L: 9.227
acceleration factor: 10168
predicted life at use: 2.034e+05 h
hours per year: 8766 h
predicted life at use: 23.2 years
life for E - dE: 12.0 years
life for E + dE: 44.8 years
factor if prefactor is held fixed: 5.86
tolerated factor: 1.2
energy precision needed for it: 0.0138 eV
probability inside the band: 68.3 %
two-sigma factor: 3.74
life at two sigma below: 6.2 years
mean life / median life: 1.243
target life: 10 years
energy at which target is just met: 0.636 eV
chance of missing target: 10.1 %
fit temperatures: 200, 225, 250 C
centroid of 1/kT in fit: 23.334 1/eV
lever arm from centroid: 12.029 1/eV
error of ln t per fit point: 0.0829
error of ln t at use from fit: 0.6034
uncertainty factor from fit: 1.828
Neglected effects, life divided by:
  use 5 K hotter: 1.45
  true stress 2 K cooler: 1.061
  apparent E, rate prefactor ~ T: 0.7451 eV
  rate prefactor ~ T, residual: 1.136
  effective dipole: 7.0 e*angstrom
  field excess in use: 0.1 MV/cm
  barrier drop from field: 0.0070 eV
  field excess: 1.28
  parallel mechanism energy: 0.30 eV
  its share of rate at stress: 1.0 %
  apparent E with it at stress: 0.6960 eV
  parallel mechanism: 2.94
  Weibull slope: 2.0
  early failed fraction: 0.1 %
  63.2 % to early fraction: 31.6
checks complete
```
